# Surface Optical Phonons and the Image Potential of an External Electron: a numerical check

```python
"""
Electron outside a polar half-space: coupling to surface optical phonons.

Result under test (K = e^2/(4 pi eps_vacuum), beta(eps) = (eps-1)/(eps+1)):
  surface phonon   w_s^2 = w_TO^2 (eps0+1)/(eps_inf+1)
  coupling         |Gamma_q|^2 = pi K hbar w_s dbeta / (A q)
  with             dbeta = beta(eps0) - beta(eps_inf)
  recoil-free electron at height z: phonon shift = -K dbeta/(4 z),
  the static image potential minus the high-frequency one.
  Leading recoil correction: +K dbeta l^2/(4 z^3), l^2 = hbar/(2 m w_s),
  multiplied by (2 n + 1) for thermal phonon occupation n.
A is the surface area, q the in-plane wave number, eps0 and eps_inf the
static and high-frequency dielectric constants, w_TO the transverse frequency.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal, solve_banded
from scipy.special import dawsn, erfc


def beta(eps):
    return (eps - 1) / (eps + 1)


def coupling_squared(q, area, coulomb, phonon_energy, delta_beta):
    return np.pi * coulomb * phonon_energy * delta_beta / (area * q)


# Rough typical values for lithium fluoride
eps0, eps_inf, to_energy = 9.0, 1.9, 38.0          # -, -, meV
height, temperature = 10.0, 300.0                  # nm, K
trap_width, layer_spacing = 1.5, 0.2               # nm, nm

delta_beta = beta(eps0) - beta(eps_inf)
frequency_ratio = np.sqrt((eps0 + 1) / (eps_inf + 1))
so_energy = to_energy * frequency_ratio            # meV
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e12       # meV nm
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e21     # meV nm^2
thermal = const.k * temperature / const.e * 1e3                # meV
recoil_length = np.sqrt(kinetic / so_energy)                   # nm

# ---- Test: all lattice modes of a discretized half-space at one q ----
# Units: q = w_TO = hbar = e = A = eps_vacuum = 1.
step, n_medium, n_vacuum = 0.04, 300, 350
n_cells = n_medium + n_vacuum
average = np.zeros((n_cells, n_cells + 1))
slope = np.zeros((n_cells, n_cells + 1))
cells = np.arange(n_cells)
average[cells, cells] = average[cells, cells + 1] = 0.5
slope[cells, cells], slope[cells, cells + 1] = -1 / step, 1 / step
average, slope = average[:, 1:-1], slope[:, 1:-1]  # grounded far ends


def green(eps_medium):
    """Potential response matrix with the given constant in the medium."""
    eps = np.where(cells < n_medium, eps_medium, 1.0)[:, None]
    stiffness = step * (average.T @ (eps * average) + slope.T @ (eps * slope))
    return np.linalg.inv(stiffness)


charge_height = 15 * step
charge = np.zeros(n_cells - 1)
charge[n_medium + 15 - 1] = 1.0
green_inf = green(eps_inf)
gradient = np.vstack([average[:n_medium], slope[:n_medium]])
lattice_charge = np.sqrt(eps0 - eps_inf)
dynamical = np.eye(2 * n_medium) + lattice_charge**2 * step * (
    gradient @ green_inf @ gradient.T)
drive = lattice_charge * np.sqrt(step) * (gradient @ (green_inf @ charge))
squares, modes = eigh(dynamical)
weights = (modes.T @ drive)**2
surface = int(np.argmax(weights))
grid_frequency = np.sqrt(squares[surface])
assert abs(grid_frequency / frequency_ratio - 1) < 1e-3
bulk_share = 1 - weights[surface] / weights.sum()
assert abs(bulk_share) < 1e-6
others = np.delete(squares, surface)
is_bulk = (abs(others - 1) < 1e-6) | (abs(others - eps0 / eps_inf) < 1e-6)
assert is_bulk.all()
grid_coupling = (weights[surface] / (2 * grid_frequency)
                 * np.exp(2 * charge_height))
formula_coupling = coupling_squared(1.0, 1.0, 1 / (4 * np.pi),
                                    frequency_ratio, delta_beta)
assert abs(grid_coupling / formula_coupling - 1) < 3e-3

# ---- Test: image law and relaxation energy from electrostatics ----
energy_free = 0.5 * charge @ green(1.0) @ charge
energy_static = 0.5 * charge @ green(eps0) @ charge
energy_fast = 0.5 * charge @ green_inf @ charge
decay = np.exp(-2 * charge_height) / 4
assert abs((energy_free - energy_static) / (beta(eps0) * decay) - 1) < 3e-3
assert abs((energy_free - energy_fast) / (beta(eps_inf) * decay) - 1) < 3e-3
relaxation = weights[surface] / (2 * squares[surface])
assert abs((energy_fast - energy_static) / relaxation - 1) < 1e-6


# ---- Test: explicit sum over the modes of a square box, z = K = 1 ----
def box_shift(side):
    axis = (np.arange(int(12 * side / (2 * np.pi))) + 0.5) * 2 * np.pi / side
    q = np.hypot(axis[:, None], axis[None, :])
    return 4 * np.sum(coupling_squared(q, side**2, 1.0, 1.0, delta_beta)
                      * np.exp(-2 * q))


# The finite-box error falls as 1/side and is removed by extrapolation.
box_limit = 2 * box_shift(120.0) - box_shift(60.0)
assert abs(box_limit / (delta_beta / 4) - 1) < 1e-3

# ---- Test: a fixed charge lowers every oscillator level equally ----
ladder = np.diag(np.sqrt(np.arange(1, 80)), 1)
strength = 0.5
oscillator = ladder.T @ ladder + strength * (ladder + ladder.T)
levels = np.linalg.eigvalsh(oscillator)[:6]
assert np.allclose(levels, np.arange(6) - strength**2, atol=1e-8)
ground = np.linalg.eigh(oscillator)[1][:, 0]
cloud = ground @ (ladder.T @ ladder) @ ground
interaction = strength * ground @ (ladder + ladder.T) @ ground
assert abs(cloud - strength**2) < 1e-8
assert abs(interaction + 2 * strength**2) < 1e-8


# ---- Test: damping of the lattice leaves the static shift unchanged ----
def loss_over_frequency(w):
    eps = eps_inf + (eps0 - eps_inf) / (1 - w**2 - 0.1j * w)
    return beta(eps).imag / w


loss = (quad(loss_over_frequency, 1e-9, 4, points=[1, frequency_ratio],
             limit=200)[0] + quad(loss_over_frequency, 4, np.inf)[0])
assert abs(2 / np.pi * loss / delta_beta - 1) < 1e-5


# ---- Second-order shift with the full motion of a trapped electron ----
def trapped_shift(mass_factor, occupation):
    """Sizes in meV: full shift, recoil-free mean, leading recoil term."""
    kin = kinetic / mass_factor
    dz = 0.02
    z = np.arange(0.4, 2 * height - 0.4 + dz / 2, dz)
    diagonal = 2 * kin / dz**2 + kin * (z - height)**2 / (4 * trap_width**4)
    off = np.full(len(z) - 1, -kin / dz**2)
    energy, state = eigh_tridiagonal(diagonal, off, select='i',
                                     select_range=(0, 0))
    psi = state[:, 0]
    q_max = height / (2 * trap_width**2)
    nodes, node_weights = np.polynomial.legendre.leggauss(60)
    total = 0.0
    for q, weight in zip((nodes + 1) * q_max / 2, node_weights * q_max / 2):
        source = np.exp(-q * z) * psi
        for factor, quantum in ((occupation + 1, so_energy),
                                (occupation, -so_energy)):
            if factor == 0:
                continue
            band = np.zeros((3, len(z)))
            band[0, 1:] = band[2, :-1] = off
            band[1] = diagonal - energy[0] + kin * q**2 + quantum
            total += weight * factor * (
                source @ solve_banded((1, 1), band, source))
    scale = coulomb * delta_beta
    full = scale * so_energy / 2 * total
    recoil_free = scale / 4 * np.sum(psi**2 / z)
    recoil = scale / 4 * kin / so_energy * np.sum(psi**2 / z**3)
    return full, recoil_free, recoil


# A heavy particle isolates the leading recoil term; the next order is
# below one per cent of it.
full, free, recoil = trapped_shift(20.0, 0.0)
heavy_ratio = (free - full) / recoil
assert abs(heavy_ratio - 1) < 0.02
full, free, recoil = trapped_shift(20.0, 0.5)
warm_ratio = (free - full) / recoil
assert abs(warm_ratio - 2) < 0.04
trap_full, trap_free, trap_recoil = trapped_shift(1.0, 0.0)

# ---- In-plane thermal motion: Maxwell average of the phonon response ----
speed_factor = np.sqrt(2 * kinetic * thermal) / so_energy      # nm


def moving_response(x):
    """Principal-value Maxwell average at q = x/(2 height)."""
    s = speed_factor * x / (2 * height)
    return np.exp(-x) * np.sqrt(2) / s * dawsn(1 / (np.sqrt(2) * s))


motion_gain = quad(moving_response, 1e-8, 60, limit=200)[0] - 1
motion_law = (recoil_length / height)**2 * thermal / so_energy
# Next order is a few per cent of the leading term at this height.
assert abs(motion_gain / motion_law - 1) < 0.08

# ---- Worked example ----
phonon_part = quad(lambda q: q / (2 * np.pi) * np.exp(-2 * q * height)
                   * coupling_squared(q, 1.0, coulomb, so_energy, delta_beta)
                   / so_energy, 0, 5, points=[0.05, 0.5])[0]
assert abs(phonon_part / (coulomb * delta_beta / (4 * height)) - 1) < 1e-6
occupation = 1 / np.expm1(so_energy / thermal)
image_field = coulomb * beta(eps0) / (4 * height**2) * 1e-3 * 10
static_strength = coulomb * beta(eps0) / 4 * 1e-3 * const.e * 1e-9   # J m
fall_integral = quad(lambda u: np.sqrt(u / (1 - u)), 0, 1)[0]
fall_time = fall_integral * np.sqrt(
    const.m_e * (height * 1e-9)**3 / (2 * static_strength)) * 1e15
period = const.h / (so_energy * 1e-3 * const.e) * 1e15
light_wave_number = so_energy * 1e-3 * const.e / (const.hbar * const.c) * 1e-9
retarded_share = 1 - np.exp(-2 * light_wave_number * height)
overlap = 0.5 * erfc(height / (np.sqrt(2) * trap_width))

print("INPUTS (rough values for LiF)")
print(f"eps0 = {eps0:.1f}, eps_inf = {eps_inf:.1f}")
print(f"TO phonon energy = {to_energy:.1f} meV")
print(f"height = {height:.1f} nm, temperature = {temperature:.0f} K")
print(f"trap width (rms) = {trap_width:.1f} nm")
print(f"layer spacing = {layer_spacing:.1f} nm")
print("COUPLING")
print(f"K = {coulomb:.2f} meV nm")
print(f"beta(eps0) = {beta(eps0):.4f}")
print(f"beta(eps_inf) = {beta(eps_inf):.4f}")
print(f"delta beta = {delta_beta:.4f}")
print(f"surface phonon energy = {so_energy:.2f} meV")
print(f"A q |Gamma|^2 = "
      f"{coupling_squared(1, 1, coulomb, so_energy, delta_beta):.4e} meV^2 nm")
print(f"recoil length l = {recoil_length:.3f} nm")
print("IMAGE ENERGIES (meV): electronic, phonon, static; (l/z)^2")
for z in (2.0, 5.0, 10.0, 20.0):
    print(f"z = {z:4.1f} nm: {-coulomb*beta(eps_inf)/(4*z):8.2f}"
          f" {-coulomb*delta_beta/(4*z):8.2f}"
          f" {-coulomb*beta(eps0)/(4*z):8.2f}"
          f"  {(recoil_length/z)**2:.4f}")
print(f"phonon part by mode integral, z = {height:.0f} nm: "
      f"{-phonon_part:.3f} meV")
print(f"mean phonon number of cloud = {phonon_part/so_energy:.3f}")
print(f"static image field = {image_field:.4f} MV/cm")
print("NEGLECTED EFFECTS at the example height")
print(f"trap: recoil-free mean shift = {-trap_free:.3f} meV")
print(f"trap: shift with full motion = {-trap_full:.3f} meV")
print(f"trap: leading recoil term = {trap_recoil:.4f} meV")
print(f"trap: actual recoil loss = {trap_free-trap_full:.4f} meV")
print(f"thermal energy = {thermal:.2f} meV")
print(f"phonon occupation n = {occupation:.4f}")
print(f"thermal recoil factor 2n+1 = {2*occupation+1:.3f}")
print(f"in-plane thermal motion, gain = {100*motion_gain:.3f} %")
print(f"image plane off by half a layer = "
      f"{100*layer_spacing/2/height:.2f} %")
print(f"share of shift from q < w_s/c = {100*retarded_share:.2f} %")
print(f"trap ground state inside crystal, probability = {overlap:.1e}")
print(f"fall time if not held = {fall_time:.0f} fs")
print(f"surface phonon period = {period:.1f} fs")
print("TEST VALUES")
print(f"grid / formula surface frequency = "
      f"{grid_frequency/frequency_ratio:.6f}")
print(f"grid / formula coupling = {grid_coupling/formula_coupling:.5f}")
print(f"bulk-mode share of coupling = {abs(bulk_share):.0e}")
print(f"box sum / image difference = {box_limit/(delta_beta/4):.5f}")
print(f"recoil / leading law, heavy, n=0 = {heavy_ratio:.4f}")
print(f"recoil / leading law, heavy, n=0.5 = {warm_ratio:.4f}")
print("all assertions hold")
```

It prints:

```
INPUTS (rough values for LiF)
eps0 = 9.0, eps_inf = 1.9
TO phonon energy = 38.0 meV
height = 10.0 nm, temperature = 300 K
trap width (rms) = 1.5 nm
layer spacing = 0.2 nm
COUPLING
K = 1439.96 meV nm
beta(eps0) = 0.8000
beta(eps_inf) = 0.3103
delta beta = 0.4897
surface phonon energy = 70.56 meV
A q |Gamma|^2 = 1.5631e+05 meV^2 nm
recoil length l = 0.735 nm
IMAGE ENERGIES (meV): electronic, phonon, static; (l/z)^2
z =  2.0 nm:   -55.86   -88.14  -144.00  0.1350
z =  5.0 nm:   -22.34   -35.25   -57.60  0.0216
z = 10.0 nm:   -11.17   -17.63   -28.80  0.0054
z = 20.0 nm:    -5.59    -8.81   -14.40  0.0013
phonon part by mode integral, z = 10 nm: -17.627 meV
mean phonon number of cloud = 0.250
static image field = 0.0288 MV/cm
NEGLECTED EFFECTS at the example height
trap: recoil-free mean shift = -18.054 meV
trap: shift with full motion = -17.957 meV
trap: leading recoil term = 0.1108 meV
trap: actual recoil loss = 0.0969 meV
thermal energy = 25.85 meV
phonon occupation n = 0.0698
thermal recoil factor 2n+1 = 1.140
in-plane thermal motion, gain = 0.206 %
image plane off by half a layer = 1.00 %
share of shift from q < w_s/c = 0.71 %
trap ground state inside crystal, probability = 1.3e-11
fall time if not held = 156 fs
surface phonon period = 58.6 fs
TEST VALUES
grid / formula surface frequency = 1.000000
grid / formula coupling = 0.99984
bulk-mode share of coupling = 0e+00
box sum / image difference = 0.99996
recoil / leading law, heavy, n=0 = 0.9920
recoil / leading law, heavy, n=0.5 = 1.9921
all assertions hold
```
